**Dingle plot of a two-dimensional electron gas: recovery of the quantum scattering time**

The program tests the first-harmonic amplitude A = 4 (X/sinh X) exp(−π/ω_cτ_q) of ρ_xx/ρ_0, where ω_c = eB/m, X = 2π²k_BT/(ħω_c), and τ_q is the quantum scattering time. It asserts the Lorentzian half width ħ/(2τ_q) by diagonalizing a level coupled to a quasi-continuum, and the harmonic series of the density of states by an explicit sum over Landau levels. It also asserts that a self-consistent level width leaves the first harmonic of the density of states unchanged, and it compares a Kubo sum with the conductivity formula. A random walk of guiding centres confirms that diffusion is set by the transport time τ_tr, and a quadrature confirms the thermal factor. From a computed resistivity trace with an input of 0.250 ps, the plot returns 0.2502 ps, while τ_tr is 1.819 ps. Omitting the thermal factor gives 0.2252 ps. A density spread of 1 % gives 0.2091 ps and raises the fitted prefactor from 3.96 to 5.70.

## Numerical check

```python
# Result under test: the first harmonic of the resistivity oscillation of a
# two-dimensional electron gas has the relative amplitude
#   A = 4 * X/sinh(X) * exp(-pi/(omega_c*tau_q)),  X = 2 pi^2 k T/(hbar omega_c),
# so ln(A sinh(X)/(4X)) against 1/B has the slope -pi*m/(e*tau_q).
# Symbols: tau_q quantum scattering time, tau_tr transport time,
# omega_c = e B/m, eps = E/(hbar omega_c), gamma = hbar/(2 tau_q)/(hbar omega_c),
# nu = density of states divided by its zero-field value.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ai_zeros

e, hbar, kB = const.e, const.hbar, const.k
pi = np.pi
meV = 1e-3 * e

# Rough values for a clean electron gas in InP (SI units inside the program)
mass_ratio = 0.08
mass = mass_ratio * const.m_e
density = 1.0e16
mobility = 4.0
tau_q = 0.25e-12
temperature = 1.5
g_factor = 1.2
band_gap_eV = 1.42
permittivity = 12.5
spread = 0.01

tau_tr = mass * mobility / e
E_F = pi * hbar**2 * density / mass
B_F = 2 * pi * hbar * density / (2 * e)
Gamma = hbar / (2 * tau_q)


def omega_c(field):
    return e * field / mass


def thermal_X(field):
    return 2 * pi**2 * kB * temperature / (hbar * omega_c(field))


def landau_dos(eps, gamma):
    """Explicit sum over 200 Lorentzian levels, remaining levels as integral."""
    eps, gamma = np.broadcast_arrays(np.asarray(eps, float), gamma)
    levels = np.arange(200) + 0.5
    width = gamma[..., None]
    lorentz = width / (pi * ((eps[..., None] - levels)**2 + width**2))
    return lorentz.sum(axis=-1) + 0.5 - np.arctan((200 - eps) / gamma) / pi


def dressed_energy(eps, gamma, steps=300):
    """Self-consistent Born approximation, short-range disorder."""
    z = eps + 1j * gamma
    for _ in range(steps):
        z = 0.5 * z + 0.5 * (eps + gamma * np.tan(pi * z))
    return z


def self_consistent_dos(eps, gamma):
    return np.tan(pi * dressed_energy(eps, gamma)).imag


def resistivity_ratio(field, mu, dos, tau):
    """rho_xx/rho_0 as the thermal average of nu squared."""
    quantum = hbar * omega_c(field)
    gamma = hbar / (2 * tau) / quantum
    y_grid = np.linspace(-18, 18, 49)
    step = y_grid[1] - y_grid[0]
    total = np.zeros_like(field)
    for y in y_grid:
        weight = 0.25 / np.cosh(y / 2)**2 * step
        total += weight * dos((mu + y * kB * temperature) / quantum, gamma)**2
    return total


# Hann-weighted projection on the first harmonic over two periods in 1/B
centres = np.linspace(1 / 2.0, 1 / 1.2, 7)
B_c = 1 / centres
u = np.linspace(-1, 1, 81)
hann = 1 + np.cos(pi * u)
inverse_B = centres[:, None] + u / B_F
fields = 1 / inverse_B


def first_harmonic(trace):
    wave = np.exp(-2j * pi * B_F * inverse_B)
    return 2 * np.abs((trace * wave * hann).sum(axis=1)) / hann.sum()


def dingle_ordinate(amplitude):
    X = thermal_X(B_c)
    return np.log(amplitude * np.sinh(X) / (4 * X))


def fit_time(ordinate):
    slope, intercept = np.polyfit(centres, ordinate, 1)
    return -pi * mass / (e * slope), slope, intercept


# Test: decay rate and half width of a level coupled to a quasi-continuum
half_width, spacing = 1.0, 0.05
band = spacing * np.arange(-750, 751)
coupling = np.sqrt(half_width * spacing / pi)
H = np.diag(np.concatenate(([0.0], band)))
H[0, 1:] = H[1:, 0] = coupling
energies, states = np.linalg.eigh(H)
weights = states[0]**2
golden_rate = 2 * pi * coupling**2 / spacing
survival = [abs(np.sum(weights * np.exp(-1j * energies * t)))**2
            for t in (1.0, 2.0)]
decay_rate = np.log(survival[0] / survival[1])
order = np.argsort(np.abs(energies))
cumulative = np.cumsum(weights[order]) - weights[order] / 2
measured_width = np.interp(0.5, cumulative, np.abs(energies)[order])
weight_3 = np.interp(3 * golden_rate / 2, np.abs(energies)[order], cumulative)
# finite band and level spacing leave errors of a few per cent
assert abs(decay_rate / golden_rate - 1) < 0.04
assert abs(measured_width / (golden_rate / 2) - 1) < 0.05
assert abs(weight_3 - 2 / pi * np.arctan(3)) < 0.03

# Test: explicit Landau sum against the harmonic series with its edge term
for eps, gamma in ((12.3, 0.4), (15.0, 0.25), (20.5, 0.7)):
    s = np.arange(1, 40)
    series = 1 + 2 * np.sum((-1.0)**s * np.exp(-2 * pi * s * gamma)
                            * np.cos(2 * pi * s * eps))
    series -= np.arctan(gamma / eps) / pi
    assert abs(float(landau_dos(eps, gamma)) - series) < 1e-4

# Test: self-consistency leaves the first harmonic alone, changes the second
gamma = 0.45
phase = np.arange(256) / 256
nu = self_consistent_dos(phase, gamma)
harmonic_1 = 2 * np.mean(nu * np.cos(2 * pi * phase))
harmonic_2 = 2 * np.mean(nu * np.cos(4 * pi * phase))
assert abs(harmonic_1 / (-2 * np.exp(-2 * pi * gamma)) - 1) < 1e-6
expected_2 = 2 * np.exp(-4 * pi * gamma) * (1 - 4 * pi * gamma)
assert abs(harmonic_2 / expected_2 - 1) < 1e-6
# gaps between levels exist only for gamma below 1/pi
assert abs(self_consistent_dos(20.0, 0.25)) < 1e-6
assert self_consistent_dos(20.0, 0.45) > 0.1

# Test: Kubo sum over neighbouring levels against nu^2/(nu^2+(omega_c tau)^2)
n = np.arange(6001)
for gamma in (0.35, 0.5):
    for eps in (200.0, 200.3, 200.5):
        z = dressed_energy(eps, gamma)
        im_green = (1 / (z - n - 0.5)).imag
        kubo = np.sum(n[1:] * im_green[:-1] * im_green[1:])
        nu_here = np.tan(pi * z).imag
        omega_tau = 1 / (2 * gamma)
        drude = (pi * eps / (2 * gamma)
                 * nu_here**2 / (nu_here**2 + omega_tau**2))
        assert abs(kubo / drude - 1) < 0.01

# Test: guiding-centre diffusion is set by tau_tr, not by tau_q
rng = np.random.default_rng(1)
walkers, collisions = 10000, 1000
ratio = tau_tr / tau_q
turn = np.arccos(1 - 1 / ratio)
angular_step = omega_c(1.2) * tau_q
angle = rng.uniform(0, 2 * pi, walkers)
centre = np.zeros(walkers, complex)
for _ in range(collisions):
    angle = angle + angular_step * rng.exponential(size=walkers)
    new_angle = angle + turn * rng.choice([-1.0, 1.0], walkers)
    centre += np.exp(1j * new_angle) - np.exp(1j * angle)
    angle = new_angle
D_walk = np.mean(np.abs(centre)**2) / (4 * collisions)
D_drude = 1 / (2 * ratio) / (1 + 1 / (angular_step * ratio)**2)
# statistical error is about one per cent
assert abs(D_walk / D_drude - 1) < 0.05

# Test: thermal factor by quadrature
for X in (0.8, 1.5, 3.0):
    value = quad(lambda y: 0.25 / np.cosh(y / 2)**2 * np.cos(X * y / pi),
                 -40, 40, limit=200)[0]
    assert abs(value - X / np.sinh(X)) < 1e-7

# Test: recovery of the scattering time from the explicit resistivity trace
for tau_test in (0.20e-12, tau_q):
    trace = resistivity_ratio(fields, E_F, landau_dos, tau_test)
    amplitude = first_harmonic(trace)
    tau_fit, slope, intercept = fit_time(dingle_ordinate(amplitude))
    assert abs(tau_fit / tau_test - 1) < 0.01
    assert abs(intercept) < 0.03
X_c = thermal_X(B_c)
thermal = X_c / np.sinh(X_c)
predicted = 4 * thermal * np.exp(-pi / (omega_c(B_c) * tau_q))
assert np.max(np.abs(amplitude / predicted - 1)) < 0.03
tau_raw = fit_time(np.log(amplitude / 4))[0]

# Neglected effect: the level width oscillates with the density of states
trace_sc = resistivity_ratio(fields, E_F, self_consistent_dos, tau_q)
tau_sc = fit_time(dingle_ordinate(first_harmonic(trace_sc)))[0]
assert abs(tau_sc / tau_q - 1) < 0.03

# Neglected effect: chemical potential at fixed density
quantum = hbar * omega_c(fields)
mu = np.full_like(fields, E_F)
for _ in range(60):
    shift = np.zeros_like(fields)
    for s in (1, 2, 3):
        X_s = s * thermal_X(fields)
        shift += (2 * (-np.exp(-2 * pi * Gamma / quantum))**s
                  * X_s / np.sinh(X_s) * quantum / (2 * pi * s)
                  * np.sin(2 * pi * s * mu / quantum))
    mu = E_F - shift
trace_mu = resistivity_ratio(fields, mu, landau_dos, tau_q)
tau_mu = fit_time(dingle_ordinate(first_harmonic(trace_mu)))[0]

# Neglected effect: Gaussian spread of the density
nodes, node_weights = np.polynomial.hermite_e.hermegauss(15)
trace_inh = np.zeros_like(fields)
for node, weight in zip(nodes, node_weights / node_weights.sum()):
    trace_inh += weight * resistivity_ratio(
        fields, E_F * (1 + spread * node), landau_dos, tau_q)
amplitude_inh = first_harmonic(trace_inh)
damping = np.exp(-2 * pi**2 * (spread * B_F / B_c)**2)
assert np.max(np.abs(amplitude_inh / amplitude / damping - 1)) < 0.02
tau_inh, _, intercept_inh = fit_time(dingle_ordinate(amplitude_inh))
assert tau_inh < tau_fit and intercept_inh > intercept

# Finite omega_c*tau_tr: correction to sigma_xx alone. In the full resistivity
# tensor the Hall conductivity cancels it to first order in the Dingle factor,
# so this value is not a shift of the fitted time.
mu_B = mobility * B_c
tau_finite = fit_time(dingle_ordinate(amplitude * mu_B**2 / (1 + mu_B**2)))[0]

# Neglected effects: spin, nonparabolic mass, second subband
# The subband estimate uses a triangular well without screening. The actual
# separation depends on the depletion charge and can lie below E_F, so the
# assertion on it does not establish that only one subband is occupied.
spin_factor = np.cos(pi * g_factor * mass_ratio / 2)
mass_rise = 2 * E_F / (band_gap_eV * e)
mean_field = e * density / (2 * permittivity * const.epsilon_0)
airy = -ai_zeros(2)[0]
subband_gap = ((hbar**2 / (2 * mass))**(1 / 3)
               * (e * mean_field)**(2 / 3) * (airy[1] - airy[0]))
assert subband_gap > E_F

print(f"mass: {mass_ratio:.2f} m_e; temperature: {temperature:.1f} K")
print(f"density: {density*1e-4:.2e} cm^-2")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"input tau_q: {tau_q*1e12:.3f} ps")
print(f"transport time tau_tr: {tau_tr*1e12:.3f} ps")
print(f"ratio tau_tr/tau_q: {ratio:.2f}")
print(f"Fermi energy: {E_F/meV:.2f} meV")
print(f"half width Gamma: {Gamma/meV:.3f} meV")
print(f"oscillation frequency B_F: {B_F:.2f} T")
for B in (1.2, 2.0):
    print(f"at {B:.1f} T: hbar*omega_c {hbar*omega_c(B)/meV:.3f} meV, "
          f"omega_c*tau_q {omega_c(B)*tau_q:.3f}, "
          f"omega_c*tau_tr {omega_c(B)*tau_tr:.2f}")
    print(f"at {B:.1f} T: X {thermal_X(B):.3f}, "
          f"Dingle factor {np.exp(-pi/(omega_c(B)*tau_q)):.5f}")
print(f"field where gaps open for short-range disorder (self-consistent Born): {pi/2*mass/(e*tau_q):.2f} T")
print("columns: B (T), 1/B (1/T), A from trace, A from formula,")
print("         X/sinh X, ln[A sinh X/(4X)]")
ordinate = dingle_ordinate(amplitude)
for i in range(len(centres)):
    print(f"{B_c[i]:.3f} {centres[i]:.4f} {amplitude[i]:.5f} "
          f"{predicted[i]:.5f} {thermal[i]:.4f} {ordinate[i]:.4f}")
print(f"slope of plot: {slope:.3f} T")
print(f"slope from formula: {-pi*mass/(e*tau_q):.3f} T")
print(f"intercept: {intercept:.4f}; prefactor: {4*np.exp(intercept):.3f}")
print(f"tau_q from plot: {tau_fit*1e12:.4f} ps")
print(f"quantum mobility from plot: {e*tau_fit/mass*1e4:.0f} cm2/Vs")
print(f"tau_q without thermal correction: {tau_raw*1e12:.4f} ps")
print(f"tau_q with oscillating width: {tau_sc*1e12:.4f} ps")
print(f"tau_q at fixed density: {tau_mu*1e12:.4f} ps")
print(f"tau_q with sigma_xx correction alone, Hall part omitted: {tau_finite*1e12:.4f} ps")
print(f"density spread assumed: {spread*100:.1f} %")
print(f"tau_q with density spread: {tau_inh*1e12:.4f} ps")
print(f"prefactor with density spread: {4*np.exp(intercept_inh):.3f}")
print(f"damping by spread at 1.2 T: {damping[-1]:.3f}, "
      f"at 2.0 T: {damping[0]:.3f}")
print(f"spin factor for g = {g_factor:.1f}: {spin_factor:.4f}")
print(f"mass rise at Fermi energy from in-plane motion alone, gap {band_gap_eV:.2f} eV: "
      f"{mass_rise*100:.1f} %")
print(f"second subband above first, unscreened triangular well, permittivity {permittivity:.1f}: "
      f"{subband_gap/meV:.1f} meV")
print(f"test level: decay rate/golden rule {decay_rate/golden_rate:.3f}, "
      f"half width/(rate/2) {measured_width/(golden_rate/2):.3f}")
print(f"random walk: diffusion/Drude value {D_walk/D_drude:.3f}")
print("tests ok")
```

Running it gives:

```
mass: 0.08 m_e; temperature: 1.5 K
density: 1.00e+12 cm^-2
mobility: 40000 cm2/Vs
input tau_q: 0.250 ps
transport time tau_tr: 1.819 ps
ratio tau_tr/tau_q: 7.28
Fermi energy: 29.92 meV
half width Gamma: 1.316 meV
oscillation frequency B_F: 20.68 T
at 1.2 T: hbar*omega_c 1.737 meV, omega_c*tau_q 0.660, omega_c*tau_tr 4.80
at 1.2 T: X 1.469, Dingle factor 0.00854
at 2.0 T: hbar*omega_c 2.894 meV, omega_c*tau_q 1.099, omega_c*tau_tr 8.00
at 2.0 T: X 0.882, Dingle factor 0.05739
field where gaps open for short-range disorder (self-consistent Born): 2.86 T
columns: B (T), 1/B (1/T), A from trace, A from formula,
         X/sinh X, ln[A sinh X/(4X)]
2.000 0.5000 0.20024 0.20231 0.8813 -2.8682
1.800 0.5556 0.14196 0.14309 0.8563 -3.1834
1.636 0.6111 0.10049 0.10094 0.8298 -3.4975
1.500 0.6667 0.07055 0.07102 0.8021 -3.8172
1.385 0.7222 0.04944 0.04985 0.7734 -4.1363
1.286 0.7778 0.03468 0.03490 0.7439 -4.4521
1.200 0.8333 0.02420 0.02438 0.7139 -4.7709
slope of plot: -5.711 T
slope from formula: -5.716 T
intercept: -0.0104; prefactor: 3.959
tau_q from plot: 0.2502 ps
quantum mobility from plot: 5501 cm2/Vs
tau_q without thermal correction: 0.2252 ps
tau_q with oscillating width: 0.2523 ps
tau_q at fixed density: 0.2499 ps
tau_q with sigma_xx correction alone, Hall part omitted: 0.2467 ps
density spread assumed: 1.0 %
tau_q with density spread: 0.2091 ps
prefactor with density spread: 5.697
damping by spread at 1.2 T: 0.556, at 2.0 T: 0.810
spin factor for g = 1.2: 0.9887
mass rise at Fermi energy from in-plane motion alone, gap 1.42 eV: 4.2 %
second subband above first, unscreened triangular well, permittivity 12.5: 51.1 meV
test level: decay rate/golden rule 1.018, half width/(rate/2) 0.994
random walk: diffusion/Drude value 1.008
tests ok
```
